\section*{Why defect levels hold still while band edges move between functionals}

\section{What is being measured}

\textbf{Q.} I have two calculations of the same oxide trap, one with a semilocal functional and one with a hybrid. Measured from the valence edge they disagree badly. Plotted against the average electrostatic potential they nearly coincide. How can a change of zero remove a disagreement?

\textbf{A.} It cannot remove it, but it can show where it sits. Let $E(0)$ and $E(-)$ be the total energies of a supercell holding the neutral defect and the defect with one extra electron, with the atoms held fixed. The vertical transition level is
\begin{equation}
L=E(-)-E(0).
\end{equation}
It is an electron energy, so it needs a zero. In a periodic calculation the cell average of the electrostatic potential is set to a fixed convention. Adding a constant $C$ to the electron potential energy adds $C$ to $L$, and also $C$ to the valence and conduction edges $\varepsilon_v$ and $\varepsilon_c$. Thus $L-\varepsilon_v$ does not depend on the zero. If $\Delta$ denotes hybrid minus semilocal,
\begin{equation}
\Delta(L-\varepsilon_v)=\Delta L-\Delta\varepsilon_v,\qquad
\Delta(\varepsilon_c-L)=\Delta\varepsilon_c-\Delta L .
\label{ref}
\end{equation}
A small $\Delta L$ with large edge shifts reproduces what you see. What needs explaining is why one electron energy is insensitive to the functional and the other two are not.

\textbf{Q.} Is the average potential the same ruler in both calculations?

\textbf{A.} Approximately, if the structure and pseudopotentials are the same and the charge densities are close. That can be checked inside the crystal, and I shall give the number below. It does not establish a common position relative to vacuum, which also depends on a surface and on the second moment of the charge density.

\section{How an energy responds to exact exchange}

\textbf{Q.} What does the hybrid change?

\textbf{A.} Take a functional that replaces a fraction $a$ of semilocal exchange by exact exchange and leaves correlation alone. For a set of orbitals $\Phi$,
\begin{equation}
E_a[\Phi]=E_{a=0}[\Phi]+a\,D[\Phi],\qquad
D=E_x^{\rm exact}-E_x^{\rm sl}.
\end{equation}
PBE has $a=0$ and PBE0 has $a=0.25$. At self-consistency the energy is stationary under changes of the orbitals that keep them orthonormal. The chain rule therefore loses its second term:
\begin{equation}
\frac{dE_a}{da}=D[\Phi_a]+\frac{\delta E_a}{\delta\Phi}\cdot\frac{d\Phi_a}{da}=D[\Phi_a].
\end{equation}
Subtracting the two charge states and integrating gives
\begin{equation}
\Delta L=\int_0^{a}\left[D_{a'}(-)-D_{a'}(0)\right]da' .
\label{levelshift}
\end{equation}
The large exchange energy common to both states drops out. What survives is the error that semilocal exchange makes in the energy of adding one whole electron to a compact state.

\textbf{Q.} Surely a band edge is also the energy of adding one electron?

\textbf{A.} It is, but the electron is spread over the crystal. Let $e(f)$ be the energy per cell with $f$ electrons per cell in the band-edge state. With $M$ cells, one electron gives $f=1/M$, and expansion in $f$ gives
\begin{equation}
M\left[e(1/M)-e(0)\right]=e'(0)+\frac{e''(0)}{2M}+\dots\;\longrightarrow\;e'(0).
\label{dilute}
\end{equation}
This treats the energy per cell as a smooth function of filling. The long-range Coulomb terms of a single electron vanish more slowly, as the inverse length of the crystal, but they vanish too.

The slope is an eigenvalue. To see this, write the energy as a functional of the one-particle density matrix $\gamma=\sum_i f_i|\phi_i\rangle\langle\phi_i|$, with $\delta E={\rm Tr}(h\,\delta\gamma)$ and $h\phi_i=\varepsilon_i\phi_i$. Changing one occupation gives
\begin{equation}
\delta E=\varepsilon_j\,\delta f_j+\sum_i f_i\varepsilon_i\,\delta\langle\phi_i|\phi_i\rangle
=\varepsilon_j\,\delta f_j ,
\end{equation}
because the norms stay equal to one. Hence $e'(0)=\varepsilon_c$. For a hole, the same argument at the filled end gives $\varepsilon_v$.

For a localised level, the filling runs all the way from zero to one, so
\begin{equation}
L=\int_0^1\varepsilon(f)\,df,\qquad
\Delta L=\int_0^1\Delta\varepsilon(f)\,df .
\label{fill}
\end{equation}
The band edge keeps the eigenvalue shift at one end of the filling range. The localised level averages that shift over the range.

\section{Why the average is small}

\textbf{Q.} An average need not be small. What makes it cancel?

\textbf{A.} A simple model shows the mechanism. Freeze the orbitals and use local-density exchange, whose energy for one spin density $n$ is $-c\int n^{4/3}d^3r$ with $c>0$. Let $n_0$ be the host density of the spin being added, $u$ the density of the normalised defect orbital, $J$ its Coulomb self-repulsion and $K>0$ its exchange integral with the host. Then
\begin{align}
D(f)-D(0)&=-\tfrac12Jf^2-Kf+c\int\left[(n_0+fu)^{4/3}-n_0^{4/3}\right]d^3r,\\
D'(f)&=-Jf-K+\tfrac43c\int(n_0+fu)^{1/3}u\,d^3r .
\label{slope}
\end{align}
The minus signs come from exact exchange, and the plus sign from subtracting a negative semilocal energy.

Suppose the defect overlaps the host weakly. At $f=0$, $K$ is of first order in the small host density, but the semilocal term contains $n_0^{1/3}$. A density ratio of $10^{-3}$ becomes a factor of $0.1$. The slope is then
\begin{equation}
D'(0)\simeq\tfrac43c\int n_0^{1/3}u\,d^3r>0 .
\end{equation}
Semilocal exchange attracts the empty orbital too strongly to the faint tail of the host, and exact exchange pushes it up.

At $f=1$ the defect density dominates where $u$ is large. Neglecting the host there and writing $A=c\int u^{4/3}d^3r$,
\begin{equation}
D(1)-D(0)\simeq A-\tfrac12J,\qquad D'(1)\simeq\tfrac43A-J .
\label{full}
\end{equation}
If the semilocal exchange energy of the compact electron is accurate, $A\simeq J/2$. The energy difference then vanishes, yet the slope is $\tfrac23J-J=-J/3$. The filled orbital is pushed down although the total energy barely changes. The cancellation is not exact: for a hydrogen 1s orbital, local-density exchange gives $A\simeq0.86\,(J/2)$, so the energy difference is $-0.07J$ and the slope $-0.43J$.

The same slopes apply to bands if one pictures them as built from local orbitals. An added electron samples the empty end on every site, and a hole samples the filled end. This suggests a conduction edge moving up and a valence edge moving down. It is a frozen-orbital argument, not a proof for every crystal.

\textbf{Q.} What about a defect state that is neither compact nor fully spread?

\textbf{A.} Let the electron be shared equally by $m$ distant, equivalent sites, and drop the Coulomb terms between them. Each site is filled to $1/m$. If $\Delta\varepsilon(f)$ is approximated by a straight line from $s_0$ to $s_1$, the shift of the level is
\begin{equation}
m\int_0^{1/m}\left[s_0+(s_1-s_0)f\right]df
=s_0+\frac{s_1-s_0}{2m}.
\label{sites}
\end{equation}
For $m=1$ this is the mean of the two ends. For large $m$ it becomes $s_0$, and the level follows the band edge. A shallow donor belongs near this second limit.

\section{Hydrogen in a silica void}

\textbf{Q.} Can you show this for a defect that matters in a gate oxide?

\textbf{A.} Take interstitial hydrogen in the void of ideal beta-cristobalite SiO$_2$. The cubic lattice constant is $7.40$~\AA, and the cell has six host atoms and one H. I use PBE and PBE0 self-consistently, with the same PBE pseudopotentials, geometry and double-zeta polarised Gaussian basis. The host calculation retains the hydrogen basis functions. Only the zone centre is sampled. Exact exchange is cut off beyond a sphere with the volume of the cell.

On the average-potential scale, before charged-cell corrections, the energies in eV are:
\begin{center}
\begin{tabular}{lrrr}
 & PBE & PBE0 & shift\\
$(0/-)$ level & 2.78 & 2.88 & $+0.10$\\
valence edge & 1.10 & $-0.78$ & $-1.88$\\
conduction edge & 5.59 & 6.50 & $+0.92$
\end{tabular}
\end{center}
Equation~(\ref{ref}) gives $0.10+1.88=1.98$~eV for the rise of the level above its own valence edge. Its depth below the conduction edge grows by $0.92-0.10=0.82$~eV. The two add up to the gap opening of $2.80$~eV.

The ruler is sound on this scale. Going from PBE to PBE0 changes the host's electrostatic potential by $0.05$~eV root mean square over the cell, and by $-0.01$~eV at the void centre.

\textbf{Q.} Does the exchange energy account for the small level shift?

\textbf{A.} Yes. With PBE orbitals, $D$ is $4.025$~eV for neutral H and $4.455$~eV for H$^-$. Holding those orbitals fixed gives
\begin{equation}
\Delta L\simeq0.25\,(4.455-4.025)=0.108\ {\rm eV}.
\end{equation}
With PBE0 orbitals the difference is $3.794-3.420=0.374$~eV. The trapezoidal estimate of equation~(\ref{levelshift}) is therefore
\begin{equation}
\Delta L\simeq0.25\times\frac{0.430+0.374}{2}=0.101\ {\rm eV},
\end{equation}
in agreement with the separately converged total energies. Tested for the host and both hydrogen charge states, this integration misses the direct energy change by at most $0.002$~eV. This confirms equation~(\ref{levelshift}) within the setup. It does not show that the $0.43$~eV difference is purely an error of semilocal exchange: the Ewald comparison below changes $\Delta L$ by $0.13$~eV, or about $0.5$~eV in $D$, so the exchange cutoff contributes as much as the whole difference.

\textbf{Q.} And do the eigenvalues move in opposite directions?

\textbf{A.} They do. The lowest empty level of the cell with neutral hydrogen, which is the one the extra electron enters, moves from $4.62$ to $5.51$~eV, a shift of $+0.89$~eV. This is close to the shift of the conduction edge. I did not calculate how much of this empty state lies on the hydrogen, so mixing with host states may contribute to the likeness. The filled level moves from $2.49$ to $1.47$~eV, a shift of $-1.03$~eV. Each end shift is some ten times the level shift.

Their mean is $-0.07$~eV, not $+0.10$~eV, so $\Delta\varepsilon(f)$ is not a straight line. The frozen model gives the sign of this difference. Differentiating equation~(\ref{slope}) twice gives
\begin{equation}
D'''(f)=-\frac{8c}{27}\int(n_0+fu)^{-5/3}u^3\,d^3r<0 .
\end{equation}
The curve $D'(f)$ is concave, and its average lies above the mean of its ends.

The eigenvalues themselves show the matching effect. Their end means are $3.56$~eV in PBE and $3.49$~eV in PBE0, above the levels by $0.78$ and $0.61$~eV. The semilocal exchange part of $\varepsilon(f)$ is convex, and PBE0 keeps three quarters of it. The observed ratio, $0.61/0.78=0.78$, is close to that. I regard this as a plausible explanation, since no intermediate filling was calculated and orbital relaxation also bends the curve.

With the two end shifts, equation~(\ref{sites}) gives $0.41$~eV for two sites and $0.70$~eV for five. These values carry the straight-line error just described, but they show how spreading the electron restores the band-like shift.

\textbf{Q.} I expected semilocal eigenvalues to rise on filling. Yours falls from $4.62$ to $2.49$~eV.

\textbf{A.} That comes from the charged periodic cell. The extra electron interacts with its images and a neutralising background. If $\xi$ is the resulting energy scale for a unit point charge and $\epsilon_\infty$ the optical dielectric constant, the energy must be corrected by $+\xi f^2/(2\epsilon_\infty)$ and the eigenvalue by its derivative, $+\xi f/\epsilon_\infty$. With a rough $\epsilon_\infty=2.1$, the energy correction at $f=1$ is $2.12$~eV, so the eigenvalue correction is $4.24$~eV. In this point-charge estimate the filled PBE level becomes about $6.7$~eV, above the empty one. In PBE0 it becomes about $5.7$~eV, too close to the empty level at $5.51$~eV to say which is higher, because the finite spread of the electron is left out and would lower the filled level.

The PBE value carries a warning. It also lies above the PBE conduction edge at $5.59$~eV. If that survives a better correction, PBE in a large crystal would let part of the electron escape into the conduction band, and the small cell would be what holds it on the hydrogen.

\textbf{Q.} Is the extra electron really local, and is a band electron really priced by its eigenvalue?

\textbf{A.} Within $1.8$~\AA\ of the hydrogen site lies $79\%$ of the filled H$^-$ orbital in PBE and $80\%$ in PBE0. The host's conduction-edge state has $30\%$ there, while the sphere occupies $24\%$ of the cell. The orbital is thus concentrated on the hydrogen, but the hydrogen images are only $5.23$~\AA\ apart, and their tails overlap. In the PBE potential the filled H$^-$ state forms a band about $0.8$~eV wide over a $2\times2\times2$ mesh of wave vectors, and the zone centre is its bottom, about $0.7$~eV below the band average. The levels in the table are zone-centre values and do not include this.

For the band, I put $0.1$ electron per cell into the PBE0 conduction edge. The energy cost per electron is $6.34$~eV, and the mean of the eigenvalues before and after filling is $6.36$~eV. This tests the slope relation. The empty-band eigenvalue is $6.50$~eV, so this filling is still $0.16$~eV from the dilute limit of equation~(\ref{dilute}).

\section{How far to trust it}

\textbf{Q.} Is the $0.10$~eV shift itself reliable?

\textbf{A.} Within this cell and basis, its smallness is better established than its value or sign. Reducing the mesh from 32 to 24 points per cell vector, with orbitals fixed, changes the shift to $+0.23$~eV. Replacing the exchange cutoff by an Ewald treatment on the original mesh, again with fixed orbitals, gives $-0.03$~eV. In these two comparisons the edge shifts change by at most $0.14$~eV.

Screening adds another uncertainty. I used one $\epsilon_\infty$ for both functionals. Since the image correction is inversely proportional to it, a $5\%$ difference between functionals would alter $\Delta L$ by about $0.11$~eV. The shifts were not recomputed with other Brillouin-zone sampling or another basis, and the PBE values themselves are sensitive to the setup. Self-consistent PBE on meshes of 27 and 39 points gives gaps of $5.10$ and $4.92$~eV, against $4.49$~eV on 32 points. On the 27-point mesh, $2\times2\times2$ sampling lowers the valence edge by about $0.6$~eV and the conduction edge by about $0.1$~eV. No functions were added for the diffuse tail of H$^-$; for a free atom a diffuse basis lowers $L$ by more than $2$~eV and changes $\Delta L$ from $-0.07$ to $+0.09$~eV, although in the crystal the host functions supply part of that tail. The levels and gaps are therefore not converged values for the crystal; their second decimals serve only to compare the two functionals within one setup. A finer mesh, a larger cell and a larger basis are needed to settle $\Delta L$ to a tenth of an electronvolt, and the absolute levels and gaps are uncertain by half an electronvolt or more.

\textbf{Q.} Where would this put the trap in my oxide?

\textbf{A.} Besides the image correction there is a potential offset. A neutral hydrogen atom has average electron potential energy
\begin{equation}
\overline V=-\frac{2\pi}{3\Omega}\langle r^2\rangle
\end{equation}
in atomic units, where $\Omega$ is the cell volume. To see this, expand its electron density at small $G$ as $1-G^2\langle r^2\rangle/6$ and multiply by the Coulomb factor $4\pi/G^2$. The leading term cancels against the attraction of the proton, and the second, divided by $\Omega$, is $\overline V$. Setting the cell average to zero lifts the surrounding host by $-\overline V$, so $\overline V$ must be added to the level. For a free 1s atom it is $-0.25$~eV.

The corrected level lies $1.68+2.12-0.25\simeq3.6$~eV above the PBE valence edge, and about $5.5$~eV above the PBE0 edge. These are rough vertical positions in the model crystal. They omit the dispersion of the H$^-$ band and the lowering of the valence edge under better zone sampling, which in PBE could together raise the level above the valence edge by about an electronvolt. The image correction treats the added electron as a point charge; its finite spread lowers the level further, by an amount that can equal or exceed the size of the offset $\overline V$ and is left out here. The model crystal's density, $1.97$~g/cm$^3$, is below the roughly $2.2$~g/cm$^3$ of fused silica, and its straight Si--O--Si bonds are far from typical of the glass. Even the PBE0 gap, $7.28$~eV, is well below silica's rough $9$~eV, and part of that difference may come from the zone-centre sampling. Real oxide also lets the lattice relax around H$^-$. With a rough static dielectric constant of $3.9$ and a void radius of $3.0$~\AA, a continuum estimate lowers the level by about $0.5$~eV. Disorder will spread the levels, by an amount this crystal cannot supply.

\textbf{Q.} May I therefore calculate the defect cheaply and take the band edges from the hybrid?

\textbf{A.} For a compact state, with consistent potential alignment, that can be a useful approximation. Here the PBE level and PBE0 valence edge give $2.78+0.78=3.56$~eV before corrections. The full PBE0 result is $3.66$~eV.

First check that both functionals localise the same carrier in the same geometry. If PBE spreads a hole over several oxygen atoms while the hybrid traps it on one, equation~(\ref{levelshift}) no longer compares the same two states. The shortcut also fails if the defect level enters a band, as the filled PBE eigenvalue may do here once corrected for its images, or if $A-J/2$ in equation~(\ref{full}) is not small. Finally, agreement between PBE and PBE0 shows insensitivity to the exchange fraction. An error shared by both, in correlation for instance, would leave the agreement intact. The numerical output below gives the values at finer resolution.

\section*{Numbers as computed}
\begin{verbatim}
cubic lattice constant 7.40 angstrom
Si-O bond 1.602 angstrom
H-H image distance 5.23 angstrom
cell volume 101.3 angstrom^3
basis functions kept 83 of 83
exact-exchange fraction 0.25
Average-potential scale, uncorrected cell values (eV):
(0/-) level: PBE 2.780, PBE0 2.881, shift +0.101 eV
valence edge: PBE 1.100, PBE0 -0.777, shift -1.876 eV
conduction edge: PBE 5.585, PBE0 6.504, shift +0.918 eV
band gap: PBE 4.486, PBE0 7.281, opening 2.795 eV
level above own valence edge, uncorrected: PBE 1.681, PBE0 3.657 eV
level below own conduction edge, uncorrected: PBE 2.805, PBE0 3.623 eV
Hydrogen eigenvalue at the ends of filling (eV):
empty (f=0): PBE 4.624, PBE0 5.514, shift +0.890 eV
filled (f=1): PBE 2.491, PBE0 1.466, shift -1.025 eV
mean of the two end shifts -0.068 eV
mean of end eigenvalues: PBE 3.558, PBE0 3.490 eV
D = exact minus PBE exchange energy (eV):
host: at PBE orbitals 4.041, at PBE0 orbitals 3.475 eV
H0: at PBE orbitals 4.025, at PBE0 orbitals 3.420 eV
H-: at PBE orbitals 4.455, at PBE0 orbitals 3.794 eV
first-order level shift +0.108 eV
largest error of integrated D test 0.0021 eV
band filling test, 0.1 electron per cell, PBE0: energy per electron 6.344, mean eigenvalue 6.358 eV
orbital share within 1.8 angstrom of H site: H- PBE 0.79, H- PBE0 0.80, host conduction edge 0.30
host potential change PBE to PBE0: rms 0.049, at void centre -0.014 eV
Shifts of level, valence edge, conduction edge (eV):
mesh 32: +0.101, -1.876, +0.918 eV
mesh 24, fixed orbitals: +0.228, -1.856, +1.053 eV
Ewald exchange, fixed orbitals: -0.028, -1.924, +0.960 eV
rough silica constants: optical 2.1, static 3.9; void radius 3.0 angstrom
image correction to level +2.12 eV
potential-offset correction to level -0.25 eV
level above valence edge with both corrections: PBE 3.55, PBE0 5.53 eV
omitted lattice relaxation, rough size 0.53 eV
\end{verbatim}
